\section*{One-third aliasing in a six-factor resist linewidth screen}

\textbf{Problem.} I screen dose $A$, focus $B$, post-exposure bake temperature $C$, development time $D$, resist thickness $E$ and soft-bake temperature $F$ at coded levels $\pm1$. The first row of the full Plackett--Burman design is $+\,+\,-\,+\,+\,+\,-\,-\,-\,+\,-$. Rows 2 to 11 each shift the row above cyclically one place to the right, and row 12 is all minus. My factors take the first six columns. The linewidths $y$ are made-up readings.

\begin{center}
\begin{tabular}{c|cccccc|c}
Run & $A$ & $B$ & $C$ & $D$ & $E$ & $F$ & $y$ (nm)\\ \hline
1 & $+$ & $+$ & $-$ & $+$ & $+$ & $+$ & 43.1\\
2 & $-$ & $+$ & $+$ & $-$ & $+$ & $+$ & 50.3\\
3 & $+$ & $-$ & $+$ & $+$ & $-$ & $+$ & 36.1\\
4 & $-$ & $+$ & $-$ & $+$ & $+$ & $-$ & 44.9\\
5 & $-$ & $-$ & $+$ & $-$ & $+$ & $+$ & 54.3\\
6 & $-$ & $-$ & $-$ & $+$ & $-$ & $+$ & 47.9\\
7 & $+$ & $-$ & $-$ & $-$ & $+$ & $-$ & 37.9\\
8 & $+$ & $+$ & $-$ & $-$ & $-$ & $+$ & 44.9\\
9 & $+$ & $+$ & $+$ & $-$ & $-$ & $-$ & 46.9\\
10 & $-$ & $+$ & $+$ & $+$ & $-$ & $-$ & 45.9\\
11 & $+$ & $-$ & $+$ & $+$ & $+$ & $-$ & 37.1\\
12 & $-$ & $-$ & $-$ & $-$ & $-$ & $-$ & 50.7
\end{tabular}
\end{center}

A separate test with $C$ to $F$ low gives 50.7, 36.7, 46.7 and 44.7 nm at $(A,B)=(-,-),(+,-),(-,+),(+,+)$. I assume zero-mean errors, no interaction except $AB$, and no higher-order terms. What are the six main effects, corrected for aliasing?

\textbf{Solution.} I first let all two-factor interactions act:
\begin{equation}
\langle y\rangle=\beta_0+\sum_i\beta_i x_i+\sum_{j<k}\beta_{jk}x_jx_k .
\end{equation}
Effects are $\Delta_i=2\beta_i$ and $\Delta_{jk}=2\beta_{jk}$. My estimate is the high mean minus the low mean, $\hat\Delta_i=\frac16\sum x_i y$, summed over runs. The columns sum to zero and are mutually orthogonal, so
\begin{equation}
\langle\hat\Delta_i\rangle=\Delta_i+\sum_{j<k}\frac{S_{ijk}}{12}\,\Delta_{jk},\qquad S_{ijk}=\sum x_ix_jx_k .
\end{equation}
If $i$ equals $j$ or $k$, then $S_{ijk}$ is a column sum, hence zero.

For three distinct columns $a,b,c$ with product sum $S$, the number of runs with all three high is
\begin{equation}
\frac18\sum(1+a)(1+b)(1+c)=\frac{12+S}{8}.
\end{equation}
This is an integer and $|S|\le12$, so $S=\pm4$ or $\pm12$. Suppose $S=\pm12$. Then $ab=\pm c$ in every run, and for a fourth column $d$
\begin{equation}
\sum_{a=b=+1}d=\frac14\sum(1+a)(1+b)d=\pm\frac14\sum cd=0 .
\end{equation}
But $a=b=+1$ in three runs, and three signs have an odd sum. Hence $S=\pm4$: each main-effect estimate carries $\pm\frac13$ of every two-factor interaction not involving its factor.

The separate test gives
\begin{equation}
\hat\Delta_{AB}=\tfrac12\left[(y_{++}-y_{-+})-(y_{+-}-y_{--})\right]=6.0\ \mathrm{nm}.
\end{equation}
From the table, $S_{ABC}=S_{ABD}=S_{ABE}=-4$ and $S_{ABF}=+4$. I subtract each alias share:

\begin{center}
\begin{tabular}{c|ccc}
Factor & $\hat\Delta_i$ (nm) & Alias share & Corrected (nm)\\ \hline
$A$ & $-8.0$ & $0$ & $-8.0$\\
$B$ & $2.0$ & $0$ & $2.0$\\
$C$ & $0.2$ & $-1/3$ & $2.2$\\
$D$ & $-5.0$ & $-1/3$ & $-3.0$\\
$E$ & $-0.8$ & $-1/3$ & $1.2$\\
$F$ & $2.2$ & $+1/3$ & $0.2$
\end{tabular}
\end{center}

For example,
\begin{equation}
\hat\Delta_F-\tfrac13\hat\Delta_{AB}=2.2\ \mathrm{nm}-\tfrac13(6.0\ \mathrm{nm})=0.2\ \mathrm{nm}.
\end{equation}
The correction enlarges $C$, shrinks $F$ and reverses the sign of $E$. As a check, I fit the mean, six main effects and $AB$ jointly to the twelve readings by least squares; the fit returns the same corrected effects.